# Wannier–Stark ladders of a chain with two sites per cell: verification in Python

```python
# RESULT UNDER TEST
# An infinite chain with two sites (A, B) per cell in a uniform field has the
# spectrum E = (a+b)/2 +- delta + m*f, m integer: two alternating ladders.
#   f      field energy drop across one cell (e * field * cell length)
#   a, b   energies of sites A and B in cell 0, field energy included
#   t1, t2 hopping strengths A_n-B_n and B_n-A_(n+1) (matrix elements -t1, -t2)
#   U(k)   solution of dU/dk = (i/f) h(k) U, U(0) = 1, h = 2x2 Bloch matrix
#   delta  from cos(2 pi delta/f) = Tr[exp(-i pi (a+b)/f) U(2 pi)] / 2
# The formula is compared with direct diagonalization of long finite chains.
# The example is a semiconductor superlattice, energies in meV, lengths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def propagate(a, b, t1, t2, f, nk=256):
    """U(k) on nk+1 equally spaced points from 0 to 2 pi."""
    def rhs(k, y):
        hab = -(t1 + t2 * np.exp(-1j * k))
        h = np.array([[a, hab], [np.conj(hab), b]])
        return (1j / f * h @ y.reshape(2, 2)).ravel()
    grid = np.linspace(0, 2 * np.pi, nk + 1)
    sol = solve_ivp(rhs, (0, 2 * np.pi), np.eye(2, dtype=complex).ravel(),
                    method="DOP853", t_eval=grid, rtol=1e-11, atol=1e-12)
    return grid, sol.y.T.reshape(-1, 2, 2)


def ladder_delta(a, b, t1, t2, f):
    u = propagate(a, b, t1, t2, f, 2)[1][-1]
    c = (np.trace(u) * np.exp(-1j * np.pi * (a + b) / f)).real / 2
    return f / (2 * np.pi) * np.arccos(np.clip(c, -1, 1))


def chain_levels(a, b, t1, t2, f, half=45):
    """Eigenvalues of a finite open chain of 2*half+1 cells."""
    n = np.arange(-half, half + 1)
    diagonal = np.column_stack((a + n * f, b + n * f)).ravel()
    hops = np.tile([-t1, -t2], len(n))[:-1]
    return eigh_tridiagonal(diagonal, hops, eigvals_only=True)


def compare_with_chain(a, b, t1, t2, f):
    """Largest error of the formula over ten field drops; count must agree."""
    mean, delta = (a + b) / 2, ladder_delta(a, b, t1, t2, f)
    levels = chain_levels(a, b, t1, t2, f)
    inside = levels[(levels >= mean - 5 * f) & (levels < mean + 5 * f)]
    m = np.arange(-5, 5)
    rungs = np.sort(np.r_[mean + delta + m * f, mean - delta + (m + 1) * f])
    assert len(inside) == len(rungs), "wrong number of levels"
    return np.max(np.abs(inside - rungs))


# ---- general tests, energies in units of f ----
rng = np.random.default_rng(7)
worst = 0.0
for _ in range(12):
    a, b = rng.uniform(-1, 1, 2)
    t1, t2 = rng.uniform(0.2, 2.0, 2)
    worst = max(worst, compare_with_chain(a, b, t1, t2, 1.0))
assert worst < 1e-6  # integration error, enlarged by arccos near its ends


def smallest_gap(levels):
    mid = len(levels) // 2
    return np.min(np.diff(levels[mid - 10:mid + 10]))


# separate dimers tuned so that both ladders coincide, then joined by t2
gap_dimers = smallest_gap(chain_levels(0.3, -0.3, 0.4, 0.0, 1.0))
gap_joined = smallest_gap(chain_levels(0.3, -0.3, 0.4, 0.2, 1.0))
assert gap_dimers < 1e-10 and gap_joined > 0.01
# uniform chain with equally spaced sites: offset of half a field drop
uniform = chain_levels(-0.25, 0.25, 0.8, 0.8, 1.0)
uniform_steps = np.diff(uniform[len(uniform) // 2 - 10:len(uniform) // 2 + 10])
assert np.allclose(uniform_steps, 0.5, atol=1e-9)
assert abs(ladder_delta(-0.25, 0.25, 0.8, 0.8, 1.0) - 0.25) < 1e-8

# ---- superlattice example: rough typical GaAs/AlGaAs values ----
C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21      # hbar^2/2m_e in meV nm^2
M_WELL, M_BARRIER, HEIGHT = 0.067, 0.092, 250.0  # masses in m_e, height in meV
WELL, THIN, WIDE = 5.0, 2.0, 4.0                 # layer widths in nm
FIELD = 10.0                                     # kV/cm
TEMPERATURE, TAU = 10.0, 0.5                     # K, ps
GAP_EV, EPS_R, MONOLAYER = 1.5, 12.9, 0.28       # eV, 1, nm
DENSITY, BREAKDOWN = 1e9, 400.0                  # cm^-2 per cell, kV/cm
slope = FIELD * 0.1                              # e*field in meV/nm
cell = 2 * WELL + THIN + WIDE
site_gap = WELL + THIN
f = slope * cell


def half_trace(E, well=WELL, m_well=M_WELL, height=HEIGHT):
    """cos(q*cell) of the field-free layered structure at energy E."""
    M = np.eye(2, dtype=complex)
    for width, pot, m in ((THIN, height, M_BARRIER), (well, 0.0, m_well),
                          (WIDE, height, M_BARRIER), (well, 0.0, m_well)):
        k = np.sqrt(complex(m * (E - pot) / C)) + 1e-12
        c, s = np.cos(k * width), np.sin(k * width)
        M = np.array([[c, m / k * s], [-k / m * s, c]]) @ M
    return (np.trace(M) / 2).real


def band_model(**change):
    """First five miniband edges and the two-site parameters they imply."""
    def g(E):
        return half_trace(E, **change)**2 - 1
    energies = np.arange(5.1, 450, 0.25)
    values = np.array([g(E) for E in energies])
    where = np.nonzero(values[:-1] * values[1:] < 0)[0][:5]
    e = np.array([brentq(g, energies[i], energies[i + 1]) for i in where])
    total, difference = (e[3] - e[0]) / 2, (e[2] - e[1]) / 2
    return e, np.mean(e[:4]), (total + difference) / 2, (total - difference) / 2


edges, level, t1, t2 = band_model()
a, b = -slope * site_gap / 2, slope * site_gap / 2   # measured from level
delta = ladder_delta(a, b, t1, t2, f)
example_error = compare_with_chain(a, b, t1, t2, f)
assert example_error < 1e-5
levels = chain_levels(a, b, t1, t2, f)
windows = 0.123 * f + f * np.arange(-5, 6)
counts = np.histogram(levels, windows)[0]
assert np.all(counts == 2)

# ladder states built from U(k), put back into the difference equations
grid, U = propagate(a, b, t1, t2, f)
phases, vectors = np.linalg.eig(U[-1])
n = np.fft.fftfreq(len(grid) - 1, 1 / (len(grid) - 1))
states, residual = [], 0.0
for j in range(2):
    E = f * np.angle(phases[j]) / (2 * np.pi)
    phi = np.exp(-1j * E * grid / f)[:, None] * (U @ vectors[:, j])
    A, B = np.fft.ifft(phi[:-1, 0]), np.fft.ifft(phi[:-1, 1])
    rA = (a + n * f - E) * A - t1 * B - t2 * np.roll(B, 1)
    rB = (b + n * f - E) * B - t1 * A - t2 * np.roll(A, -1)
    residual = max(residual, np.max(np.abs(np.r_[rA, rB])))
    states.append((E, abs(A)**2, abs(B)**2))
states.sort(key=lambda s: s[0])
share = [s[1].sum() for s in states]   # part of one A site held by each ladder
assert residual < 1e-5 and abs(sum(share) - 1) < 1e-7
assert max(share) < 0.999              # one ladder alone is not complete


def continuum_levels(step, cells=7, margin=4.0):
    """Lowest levels of the layered structure in the field, on a grid."""
    half = cells * cell / 2
    x = -half - margin + step * (np.arange(round(2 * (half + margin) / step)) + 0.5)
    y = np.abs(x - cell * np.round(x / cell))
    in_well = (y > THIN / 2) & (y < THIN / 2 + WELL) & (np.abs(x) < half)
    m = np.where(in_well, M_WELL, M_BARRIER)
    faces = 2 / (m[1:] + m[:-1])
    left, right = np.r_[1 / m[0], faces], np.r_[faces, 1 / m[-1]]
    diagonal = C / step**2 * (left + right) + np.where(in_well, 0, HEIGHT) + slope * x
    return eigh_tridiagonal(diagonal, -C / step**2 * faces, eigvals_only=True,
                            select="i", select_range=(0, 2 * cells - 1))


coarse, fine = continuum_levels(0.1), continuum_levels(0.05)
central = fine[4:10]
grid_shift = np.max(np.abs(fine - coarse)[4:10])
all_rungs = level + np.r_[delta + f * np.arange(-6, 7), -delta + f * np.arange(-6, 7)]
nearest = np.array([all_rungs[np.argmin(abs(all_rungs - E))] for E in central])
model_error = np.max(np.abs(central - nearest))
spacings = fine[[7, 8]] - fine[[5, 6]]
assert np.max(np.abs(spacings - f)) < 0.05  # ends of the seven-cell sample
assert model_error < f / 8  # quarter of mean rung distance; farther hops left out

# ---- sizes of neglected effects ----
kT = sc.k * TEMPERATURE / sc.e * 1e3
level_step = band_model(well=WELL + MONOLAYER)[1] - level
_, _, s1, s2 = band_model(m_well=M_WELL * (1 + level / (1e3 * GAP_EV)))
nonparabolic = 2 * (ladder_delta(a, b, s1, s2, f) - delta)
_, _, s1, s2 = band_model(height=HEIGHT - kT * (1 - M_WELL / M_BARRIER))
inplane = 2 * (ladder_delta(a, b, s1, s2, f) - delta)
action = 2 * quad(lambda E: np.arccosh(max(half_trace(E), 1.0)), edges[3], edges[4])[0] / f
escape = np.exp(-action)
broadening = sc.hbar / (TAU * 1e-12) / sc.e * 1e3
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R * cell * 1e-9) * 1e3
field_step = sc.e * DENSITY * 1e4 / (sc.epsilon_0 * EPS_R) * 1e-5
fermi = np.pi * sc.hbar**2 * DENSITY * 1e4 / (M_WELL * sc.m_e) / sc.e * 1e3

print(f"Random chains: worst formula error = {worst:.1e} f")
print(f"Tuned dimers, t2=0: smallest level gap = {gap_dimers:.1e} f")
print(f"Same dimers, t2=0.2 f: smallest level gap = {gap_joined:.4f} f")
print(f"Uniform chain: mean level step = {uniform_steps.mean():.6f} f")
print(f"Inputs (rough): masses well {M_WELL}, barrier {M_BARRIER} m_e")
print(f"Barrier height = {HEIGHT:.0f} meV; field = {FIELD:.0f} kV/cm")
print(f"Well {WELL}, thin barrier {THIN}, wide barrier {WIDE} nm")
print(f"Cell length = {cell:.1f} nm; A-B distance in cell = {site_gap:.1f} nm")
print("Miniband edges 1-5 (meV):", np.round(edges, 2))
print(f"Well level = {level:.3f} meV; t1 = {t1:.3f} meV; t2 = {t2:.3f} meV")
print(f"Site energies from well level: a = {a:.2f}, b = {b:.2f} meV")
print(f"Field drop per cell f = {f:.3f} meV = {f/1e3:.6f} eV")
print(f"Bloch period h/f = {sc.h/(f*1e-3*sc.e)*1e12:.4f} ps")
print(f"Half trace of U(2 pi) = {np.cos(2*np.pi*delta/f):.5f}")
print(f"delta = {delta:.4f} meV")
print(f"Rung distances: {2*delta:.4f} and {f-2*delta:.4f} meV")
print("Chain levels near well level (meV):",
      np.round(level + levels[np.abs(levels) < 1.5 * f], 3))
print(f"Example: formula minus chain, largest = {example_error:.1e} meV")
print("Levels in ten windows of length f:", counts)
for name, (E, wA, wB) in zip(("Lower", "Upper"), states):
    home = np.argmax(wA + wB)
    xmean = np.sum(wA * (n * cell - site_gap / 2) + wB * (n * cell + site_gap / 2))
    print(f"{name} rung {level+E:.3f} meV: main cell {int(n[home])}, "
          f"weight there {wA[home]+wB[home]:.4f}, mean x {xmean:.3f} nm")
print(f"Share of an A site: lower {share[0]:.4f}, upper {share[1]:.4f}")
print(f"Ladder states: largest equation residual = {residual:.1e} meV")
print("Grid solution, six central levels (meV):", np.round(central, 3))
print("Nearest two-site rungs (meV):", np.round(nearest, 3))
print(f"Largest difference, grid minus two-site = {model_error:.3f} meV")
print("Grid solution, same-ladder spacings (meV):", np.round(spacings, 4))
print(f"Grid shift, step 0.1 to 0.05 nm = {grid_shift:.4f} meV")
print(f"Well wider by {MONOLAYER} nm (rough monolayer): level {level_step:.2f} meV")
print(f"Well mass alone raised by fraction level/gap (gap {GAP_EV} eV): rung distance {nonparabolic:+.3f} meV")
print(f"Temperature = {TEMPERATURE:.0f} K; kT = {kT:.3f} meV")
print(f"In-plane energy kT, mass mismatch: rung distance {inplane:+.4f} meV")
print(f"Escape to third miniband per Bloch period (WKB) = {escape:.1e}")
print(f"Escape width f*P/(2 pi) = {f*escape/(2*np.pi):.1e} meV")
print(f"Scattering time (rough) {TAU} ps: hbar/tau = {broadening:.2f} meV")
print(f"Electron-hole attraction at one cell length = {coulomb:.2f} meV")
print(f"Relative permittivity (rough) = {EPS_R}")
print(f"Carriers per cell = {DENSITY:.0e} cm^-2: field step {field_step:.3f} kV/cm")
print(f"In-plane Fermi energy at that density = {fermi:.4f} meV")
print(f"Field / rough breakdown field of {BREAKDOWN:.0f} kV/cm = {FIELD/BREAKDOWN:.3f}")
print("no test failed")
```

It prints:

```
Random chains: worst formula error = 7.4e-13 f
Tuned dimers, t2=0: smallest level gap = 0.0e+00 f
Same dimers, t2=0.2 f: smallest level gap = 0.0780 f
Uniform chain: mean level step = 0.500000 f
Inputs (rough): masses well 0.067, barrier 0.092 m_e
Barrier height = 250 meV; field = 10 kV/cm
Well 5.0, thin barrier 2.0, wide barrier 4.0 nm
Cell length = 16.0 nm; A-B distance in cell = 7.0 nm
Miniband edges 1-5 (meV): [ 61.25  66.53  84.47  93.62 238.13]
Well level = 76.469 meV; t1 = 12.578 meV; t2 = 3.606 meV
Site energies from well level: a = -3.50, b = 3.50 meV
Field drop per cell f = 16.000 meV = 0.016000 eV
Bloch period h/f = 0.2585 ps
Half trace of U(2 pi) = 0.55556
delta = 2.5000 meV
Rung distances: 5.0000 and 11.0000 meV
Chain levels near well level (meV): [57.969 62.969 73.969 78.969 89.969 94.969]
Example: formula minus chain, largest = 6.0e-12 meV
Levels in ten windows of length f: [2 2 2 2 2 2 2 2 2 2]
Lower rung 73.969 meV: main cell -1, weight there 0.9244, mean x -13.956 nm
Upper rung 78.969 meV: main cell 1, weight there 0.9244, mean x 13.956 nm
Share of an A site: lower 0.3597, upper 0.6403
Ladder states: largest equation residual = 4.7e-10 meV
Grid solution, six central levels (meV): [57.848 62.998 73.852 78.998 89.852 94.998]
Nearest two-site rungs (meV): [57.969 62.969 73.969 78.969 89.969 94.969]
Largest difference, grid minus two-site = 0.120 meV
Grid solution, same-ladder spacings (meV): [16. 16.]
Grid shift, step 0.1 to 0.05 nm = 0.0284 meV
Well wider by 0.28 nm (rough monolayer): level -4.82 meV
Well mass alone raised by fraction level/gap (gap 1.5 eV): rung distance +0.735 meV
Temperature = 10 K; kT = 0.862 meV
In-plane energy kT, mass mismatch: rung distance -0.0117 meV
Escape to third miniband per Bloch period (WKB) = 4.0e-19
Escape width f*P/(2 pi) = 1.0e-18 meV
Scattering time (rough) 0.5 ps: hbar/tau = 1.32 meV
Electron-hole attraction at one cell length = 6.98 meV
Relative permittivity (rough) = 12.9
Carriers per cell = 1e+09 cm^-2: field step 0.140 kV/cm
In-plane Fermi energy at that density = 0.0357 meV
Field / rough breakdown field of 400 kV/cm = 0.025
no test failed
```
